# Sublattice relaxation and the pseudo-gauge field of strained graphene: a program that tests the result

```python
"""Sublattice relaxation and the pseudo-gauge field of strained graphene.

Result under test: with e = (eps_xy, (eps_xx - eps_yy)/2), the relaxed
displacement of sublattice B relative to A is u = kappa*a*e, and the gauge
field at valley K is A = (1 - kappa)*(beta/a)*(z cross e).  Relaxation changes
the prefactor only.  For bond stretching k_s and angle bending k_b,
kappa = (k_s - 6 k_b)/(k_s + 6 k_b).
Symbols: a bond length, t hopping, beta = -dln(t)/dln(r), eps strain.
The tests use a = 1 and t = 1; force constants are in N/m throughout.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

ROOT3 = np.sqrt(3.0)
BONDS = np.array([[0, 1], [-ROOT3 / 2, -0.5], [ROOT3 / 2, -0.5]])
LAT1, LAT2 = BONDS[0] - BONDS[1], BONDS[0] - BONDS[2]
K_POINT = np.array([4 * np.pi / (3 * ROOT3), 0.0])
CELL_AREA = 1.5 * ROOT3
BETA, K_S, K_B = 3.0, 700.0, 65.0
rng = np.random.default_rng(4)


def rot90(v):
    return np.array([-v[1], v[0]])


def e_vector(strain):
    return np.array([strain[0, 1], (strain[0, 0] - strain[1, 1]) / 2])


def kappa_formula(k_s, k_b):
    return (k_s - 6 * k_b) / (k_s + 6 * k_b)


def bond_vectors(strain, u):
    return BONDS @ (np.eye(2) + strain) + u


def residuals(strain, u, k_s, k_b):
    """Half the sum of squares is the nonlinear energy per cell."""
    b = bond_vectors(strain, u)
    c = np.roll(b, -1, axis=0)
    angle = np.arctan2(b[:, 0] * c[:, 1] - b[:, 1] * c[:, 0],
                       np.sum(b * c, axis=1))
    stretch = np.linalg.norm(b, axis=1) - 1
    return np.concatenate([np.sqrt(k_s) * stretch,
                           np.sqrt(2 * k_b) * (angle - 2 * np.pi / 3)])


def energy(strain, u, k_s=K_S, k_b=K_B):
    return 0.5 * np.sum(residuals(strain, u, k_s, k_b) ** 2)


def relax(strain, k_s=K_S, k_b=K_B):
    """Gauss-Newton minimisation of the energy over u."""
    u, h = np.zeros(2), 1e-5
    for _ in range(12):
        jac = np.array([(residuals(strain, u + d, k_s, k_b)
                         - residuals(strain, u - d, k_s, k_b)) / (2 * h)
                        for d in h * np.eye(2)]).T
        u = u - np.linalg.lstsq(jac, residuals(strain, u, k_s, k_b),
                                rcond=None)[0]
    return u


def dirac_point(strain, u, valley=1):
    """Zero of the Bloch sum over actual bonds: gauge field and velocities."""
    b = bond_vectors(strain, u)
    hop = np.exp(-BETA * (np.linalg.norm(b, axis=1) - 1))
    deform = np.eye(2) + strain
    k = np.linalg.solve(deform, valley * K_POINT)
    for _ in range(15):
        wave = hop * np.exp(1j * b @ k)
        total, grad = wave.sum(), 1j * wave @ b
        jac = np.array([grad.real, grad.imag])
        k = k - np.linalg.solve(jac, [total.real, total.imag])
    return valley * K_POINT - deform @ k, np.linalg.svd(jac)[1]


# --- relaxed displacement and Dirac-point shift, several force models --------
for k_s, k_b in [(K_S, K_B), (1.0, 0.0), (1.0, 1 / 6), (1.0, 0.5)]:
    kap = kappa_formula(k_s, k_b)
    for _ in range(4):
        m = 1e-5 * rng.normal(size=(2, 2))
        eps = (m + m.T) / 2
        size, e = np.abs(eps).max(), e_vector(eps)
        u = relax(eps, k_s, k_b)
        assert np.allclose(u, kap * e, rtol=0, atol=1e-3 * size)
        for valley in (1, -1):
            bare = dirac_point(eps, np.zeros(2), valley)[0]
            full = dirac_point(eps, u, valley)[0]
            want = valley * BETA * rot90(e)
            assert np.allclose(bare, want, rtol=0, atol=3e-3 * size)
            assert np.allclose(full, (1 - kap) * want, rtol=0,
                               atol=3e-3 * size)
KAPPA = kappa_formula(K_S, K_B)

# --- symmetry form with long-range forces and long-range hopping ------------
AB = np.array([BONDS[0] + i * LAT1 + j * LAT2
               for i in range(-5, 6) for j in range(-5, 6)])
AB = AB[np.linalg.norm(AB, axis=1) < 3.0]


def unpack(x):
    return np.array([[x[0], x[2]], [x[2], x[1]]]), np.asarray(x[3:])


def general_energy(x):
    strain, u = unpack(x)
    r = np.linalg.norm(AB @ (np.eye(2) + strain) + u, axis=1)
    pair = np.exp(-3 * (r - 1)) - 2 * np.exp(-1.5 * (r - 1))
    return pair.sum() + energy(strain, u, 2.0, 0.6)


def general_hopping(x, q=np.zeros(2)):
    strain, u = unpack(x)
    r = np.linalg.norm(AB @ (np.eye(2) + strain) + u, axis=1)
    return -np.sum(np.exp(-BETA * (r - 1)) * np.exp(1j * AB @ (K_POINT + q)))


h, unit = 3e-4, np.eye(5)
hess = np.array([[sum(p * s * general_energy(h * (p * unit[i] + s * unit[j]))
                      for p in (1, -1) for s in (1, -1)) / (4 * h * h)
                  for j in range(5)] for i in range(5)])
response = -np.linalg.solve(hess[3:, 3:], hess[3:, :3])
kappa_gen = response[0, 2]
assert np.allclose(response, kappa_gen * np.array([[0, 0, 1], [.5, -.5, 0]]),
                   rtol=0, atol=1e-4)
dq = np.array([1e-4, 0])
v_gen = ((general_hopping(np.zeros(5), dq)
          - general_hopping(np.zeros(5), -dq)) / 2e-4).real


def gauge_slope(direction):
    d = (general_hopping(h * direction) - general_hopping(-h * direction))
    d = d / (2 * h * v_gen)
    return np.array([d.real, -d.imag])


form = np.array([[-0.5, 0.5, 0], [0, 0, 1]])
clamped = np.array([gauge_slope(unit[i]) for i in range(3)]).T
relaxed = np.array([gauge_slope(np.concatenate([np.eye(3)[i], response[:, i]]))
                    for i in range(3)]).T
g_clamped, g_relaxed = clamped[1, 2], relaxed[1, 2]
g_u = gauge_slope(unit[4])[0]
assert np.allclose(clamped, g_clamped * form, rtol=0, atol=1e-4)
assert np.allclose(relaxed, g_relaxed * form, rtol=0, atol=1e-4)
assert abs(g_relaxed - (g_clamped - kappa_gen * g_u)) < 1e-4

# --- elastic moduli and optical stiffness from energies ---------------------
eta = 1e-5
shear = np.array([[0, eta], [eta, 0]])
mu_relaxed = energy(shear, relax(shear)) / (2 * CELL_AREA * eta**2)
mu_clamped = energy(shear, np.zeros(2)) / (2 * CELL_AREA * eta**2)
area = eta * np.eye(2)
bulk = energy(area, relax(area)) / (0.5 * CELL_AREA * (2 * eta) ** 2)
stiffness = 2 * energy(np.zeros((2, 2)), np.array([eta, 0])) / eta**2
assert abs(mu_relaxed / bulk - (1 - KAPPA)) < 1e-3
assert abs(stiffness / (1.5 * (K_S + 6 * K_B)) - 1) < 1e-3
drop = stiffness * KAPPA**2 / (4 * CELL_AREA)
assert abs((mu_clamped - mu_relaxed) / drop - 1) < 5e-3

# --- finite flake under displacement (2xy, x^2 - y^2), interior relaxed -----
cells = np.array([i * LAT1 + j * LAT2
                  for i in range(-17, 18) for j in range(-17, 18)])
site_a, site_b = cells + [0, 1], cells + [0, 2]
site_a = site_a[np.linalg.norm(site_a, axis=1) < 18.5]
site_b = site_b[np.linalg.norm(site_b, axis=1) < 18.5]
pos, n_a = np.vstack([site_a, site_b]), len(site_a)
dist = np.linalg.norm(pos[:, None] - pos[None], axis=2)
near = [np.where(np.abs(row - 1) < 1e-6)[0] for row in dist]
rows, cols, vals, weights = [], [], [], []


def add_coordinate(entries, weight):
    for atom, vec in entries:
        rows.extend([len(weights)] * 2)
        cols.extend([2 * atom, 2 * atom + 1])
        vals.extend(vec)
    weights.append(weight)


for i in range(len(pos)):
    for count, p in enumerate(near[i]):
        bond = pos[p] - pos[i]
        if i < n_a:
            add_coordinate([(p, bond), (i, -bond)], K_S)
        for s in near[i][:count]:
            t_p, t_s = rot90(bond), rot90(pos[s] - pos[i])
            add_coordinate([(p, t_p), (s, -t_s), (i, t_s - t_p)], K_B)
coords = coo_matrix((vals, (rows, cols)),
                    shape=(len(weights), 2 * len(pos))).tocsr()
stiff = (coords.T @ diags(weights) @ coords).tocsr()
free = np.repeat(np.linalg.norm(pos, axis=1) < 16, 2)
f_idx, r_idx = np.where(free)[0], np.where(~free)[0]


def flake_reduction(kappa_rim):
    """Curl of the gauge field near the centre over its clamped value."""
    x, y = pos.T
    disp = np.array([2 * x * y, x**2 - y**2]).T
    sign = np.where(np.arange(len(pos)) < n_a, -1.0, 1.0)
    disp = (disp + kappa_rim * sign[:, None] * pos).ravel()
    load = -(stiff[f_idx][:, r_idx] @ disp[r_idx])
    disp[f_idx] = spsolve(stiff[f_idx][:, f_idx].tocsc(), load)
    disp = disp.reshape(-1, 2)
    inner = [i for i in range(n_a) if np.linalg.norm(pos[i]) < 7]
    field = []
    for i in inner:
        g = sum(np.exp(1j * K_POINT @ (pos[j] - pos[i]))
                * ((pos[j] - pos[i]) @ (disp[j] - disp[i])) for j in near[i])
        field.append([2 / 3 * g.real, -2 / 3 * g.imag])
    design = np.column_stack([np.ones(len(inner)), pos[inner]])
    fit = np.linalg.lstsq(design, np.array(field), rcond=None)[0]
    return (fit[1, 1] - fit[2, 0]) / 4


flake = flake_reduction(KAPPA)
flake_bare_rim = flake_reduction(0.0)
assert abs(flake - (1 - KAPPA)) < 1e-6
assert abs(flake_bare_rim - (1 - KAPPA)) < abs(flake_bare_rim - 1)

# --- Landau levels of a lattice whose strain grows linearly along y ---------
b_lat = 4e-4                      # pseudo-field in units of 1/a^2
slope = b_lat / (BETA * (1 - KAPPA))
cell_y = 1.5 * np.arange(-267, 268)


def local_hop(bond, y):
    e_y = slope * y
    stretch = (bond[0]**2 - bond[1]**2) * e_y + bond[1] * KAPPA * e_y
    return 1 - BETA * stretch


chain = np.empty(2 * len(cell_y))
chain[0::2] = -local_hop(BONDS[0], cell_y + 0.5)
chain[1::2] = -2 * np.cos(2 * np.pi / 3) * local_hop(BONDS[1], cell_y + 1.25)
e_one = 1.5 * np.sqrt(2 * b_lat)
levels = eigh_tridiagonal(np.zeros(len(chain)), chain[:-1], eigvals_only=True,
                          select='v', select_range=(0.3 * e_one, 1.6 * e_one))
assert len(levels) == 2
assert np.allclose(levels / e_one, [1, np.sqrt(2)], rtol=0.01)

# --- worked example: disc with triaxial strain ------------------------------
a_nm, t_ev, radius_nm, rim, temp = 0.142, 2.7, 100.0, 0.02, 77.0
phonon_rough = 0.2                # eV, rough optical phonon of graphene
c_nm = rim / (2 * radius_nm)
flux = sc.hbar / sc.e * 1e18      # T nm^2
b_clamped = flux * 4 * BETA * c_nm / a_nm
b_relaxed = b_clamped * (1 - KAPPA)
hv = 1.5 * t_ev * a_nm


def first_level(b):
    return 1e3 * hv * np.sqrt(2 * b / flux)


reduced_mass = 6 * sc.atomic_mass
omega = np.sqrt(stiffness / reduced_mass)
phonon = sc.hbar * omega / sc.e
kappa_soft = KAPPA * (phonon / phonon_rough) ** 2
zero_point = np.sqrt(sc.hbar / (2 * reduced_mass * omega)) * 1e12


def rim_survey(strength):
    worst, speeds = 0.0, []
    for phi in np.linspace(0, 2 * np.pi, 24, endpoint=False):
        e = strength * np.array([np.cos(phi), np.sin(phi)])
        eps = np.array([[e[1], e[0]], [e[0], -e[1]]])
        shift, speed = dirac_point(eps, relax(eps))
        linear = (1 - KAPPA) * BETA * rot90(e)
        worst = max(worst, np.linalg.norm(shift - linear)
                    / np.linalg.norm(linear))
        speeds.extend(speed / 1.5)
    return worst, min(speeds), max(speeds)


nonlinear, v_min, v_max = rim_survey(rim)
assert 1.7 < nonlinear / rim_survey(rim / 2)[0] < 2.3
eps_rim = np.diag([rim, -rim])
u_rim = relax(eps_rim)


def bond_change(u):
    return 100 * (np.linalg.norm(bond_vectors(eps_rim, u), axis=1) - 1)


bare_bonds, relaxed_bonds = bond_change(np.zeros(2)), bond_change(u_rim)
kt = 1e3 * sc.k * temp / sc.e

print("INPUTS (rough graphene-like values)")
print(f"bond length a = {a_nm} nm, hopping t = {t_ev} eV, beta = {BETA}")
print(f"k_s = {K_S:.0f} N/m, k_b = {K_B:.0f} N/m")
print(f"disc radius = {radius_nm:.0f} nm, rim strain = {100*rim:.1f} %")
print(f"strain constant c = {c_nm:.2e} 1/nm, temperature = {temp:.0f} K")
print("RELAXATION")
print(f"kappa = {KAPPA:.4f}, reduction factor 1-kappa = {1-KAPPA:.4f}")
print(f"shear modulus clamped = {mu_clamped:.1f} N/m")
print(f"shear modulus relaxed = {mu_relaxed:.1f} N/m")
print(f"area modulus = {bulk:.1f} N/m, ratio = {mu_relaxed/bulk:.4f}")
print(f"optical stiffness K = {stiffness:.0f} N/m")
print("RIM POINT WITH eps_xx = -eps_yy = rim strain")
print(f"linear sublattice shift = {1e3*a_nm*KAPPA*rim:.3f} pm")
print(f"nonlinear sublattice shift u_y = {1e3*a_nm*u_rim[1]:.3f} pm")
print(f"clamped bond changes 1,2 = {bare_bonds[0]:.3f}, "
      f"{bare_bonds[1]:.3f} %")
print(f"relaxed bond changes 1,2 = {relaxed_bonds[0]:.3f}, "
      f"{relaxed_bonds[1]:.3f} %")
print(f"|A| clamped = {BETA*rim/a_nm:.4f} 1/nm")
print(f"|A| relaxed = {(1-KAPPA)*BETA*rim/a_nm:.4f} 1/nm")
print("PSEUDOMAGNETIC FIELD")
print(f"field clamped = {b_clamped:.3f} T, relaxed = {b_relaxed:.3f} T")
print(f"hbar*v = {hv:.4f} eV nm")
print(f"magnetic length relaxed = {np.sqrt(flux/b_relaxed):.2f} nm")
print(f"first Landau level clamped = {first_level(b_clamped):.1f} meV")
print(f"first Landau level relaxed = {first_level(b_relaxed):.1f} meV")
print("INDEPENDENT CHECKS")
print(f"flake field ratio, relaxed rim = {flake:.6f}")
print(f"flake field ratio, unrelaxed rim = {flake_bare_rim:.4f}")
print(f"lattice/continuum Landau levels 1,2, orbit at zero strain = {levels[0]/e_one:.5f}, "
      f"{levels[1]/(np.sqrt(2)*e_one):.5f}")
print(f"long-range model: kappa = {kappa_gen:.4f}")
print(f"long-range model: g_eps = {g_clamped:.4f}, g_u = {g_u:.4f}")
print(f"long-range model: relaxed coupling = {g_relaxed:.4f}")
print("NEGLECTED EFFECTS")
print(f"second-order error of A at rim = {100*nonlinear:.2f} %")
print(f"rim velocity / unstrained = {v_min:.4f} to {v_max:.4f}")
print(f"thermal energy = {kt:.2f} meV")
print(f"thermal energy / first level = {kt/first_level(b_relaxed):.3f}")
print(f"zero-point rms of u per axis, independent cells = {zero_point:.2f} pm")
print(f"mobility for mu*B = 1: {1e4/b_relaxed:.0f} cm2/Vs")
density = 2 * sc.e * b_relaxed / sc.h * 1e-4
print(f"zeroth level holds up to +-{density:.2e} carriers/cm2")
print(f"model optical phonon = {phonon:.3f} eV, rough = {phonon_rough} eV")
print(f"kappa with softened K = {kappa_soft:.3f}")
print(f"field with softened K = {b_clamped*(1-kappa_soft):.2f} T")
print(f"first level with softened K = "
      f"{first_level(b_clamped*(1-kappa_soft)):.1f} meV")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough graphene-like values)
bond length a = 0.142 nm, hopping t = 2.7 eV, beta = 3.0
k_s = 700 N/m, k_b = 65 N/m
disc radius = 100 nm, rim strain = 2.0 %
strain constant c = 1.00e-04 1/nm, temperature = 77 K
RELAXATION
kappa = 0.2844, reduction factor 1-kappa = 0.7156
shear modulus clamped = 157.3 N/m
shear modulus relaxed = 144.6 N/m
area modulus = 202.1 N/m, ratio = 0.7156
optical stiffness K = 1635 N/m
RIM POINT WITH eps_xx = -eps_yy = rim strain
linear sublattice shift = 0.808 pm
nonlinear sublattice shift u_y = 0.808 pm
clamped bond changes 1,2 = -2.000, 1.015 %
relaxed bond changes 1,2 = -1.431, 0.740 %
|A| clamped = 0.4225 1/nm
|A| relaxed = 0.3024 1/nm
PSEUDOMAGNETIC FIELD
field clamped = 5.562 T, relaxed = 3.980 T
hbar*v = 0.5751 eV nm
magnetic length relaxed = 12.86 nm
first Landau level clamped = 74.8 meV
first Landau level relaxed = 63.2 meV
INDEPENDENT CHECKS
flake field ratio, relaxed rim = 0.715596
flake field ratio, unrelaxed rim = 0.7116
lattice/continuum Landau levels 1,2, orbit at zero strain = 0.99994, 0.99987
long-range model: kappa = 0.3612
long-range model: g_eps = 3.5745, g_u = 3.1822
long-range model: relaxed coupling = 2.4250
NEGLECTED EFFECTS
second-order error of A at rim = 5.71 %
rim velocity / unstrained = 0.9742 to 1.0230
thermal energy = 6.64 meV
thermal energy / first level = 0.105
zero-point rms of u per axis, independent cells = 3.61 pm
mobility for mu*B = 1: 2512 cm2/Vs
zeroth level holds up to +-1.92e+11 carriers/cm2
model optical phonon = 0.267 eV, rough = 0.2 eV
kappa with softened K = 0.506
field with softened K = 2.75 T
first level with softened K = 52.6 meV
finished without a failed check
```
